# Fowler's Threshold Law for Internal Photoemission and the Metal–Oxide Barrier

Light shines on a metal covered by an insulating oxide. An electron near the metal's Fermi level absorbs a photon of energy $h\nu$ and, if it moves towards the oxide with enough energy, passes into the oxide conduction band. The yield $Y$ is the number of electrons emitted per absorbed photon. The task is to find how $Y$ depends on $h\nu$ just above threshold, and to obtain the barrier from it.

The metal is a free-electron gas at zero temperature with electron mass $m$ and Fermi energy $E_F=p_F^2/2m$, measured from the band bottom. In the oxide the electron mass is $m_{ox}$, and $r=m/m_{ox}$. The barrier $\Phi$ is the energy from the metal's Fermi level to the highest point of the oxide conduction-band edge. The excess energy is $\delta=h\nu-\Phi$. The $x$ axis points from metal to oxide.

Three assumptions define the model.

- The photon energy goes wholly into motion along $x$ (Fowler's hypothesis). A uniform free-electron gas cannot absorb a photon and conserve momentum as well, so the surface or a scatterer must supply momentum; the hypothesis says that it does so along the normal.
- The interface is flat, so the momentum parallel to it, $p_t$, is conserved.
- An electron with enough energy crosses with a constant probability, and one without it does not cross.

## (a) Which electrons can cross?

**Find the condition on the initial energies $E_x=p_x^2/2m$ and $E_t=p_t^2/2m$.**

The initial state must be occupied and move towards the oxide:

$$E_x+E_t\le E_F,\qquad p_x>0 .$$

After absorption the total energy is $E_x+E_t+h\nu$. At the barrier top the band edge lies at $E_F+\Phi$. The transverse momentum is unchanged but the mass is now $m_{ox}$, so the transverse motion takes $p_t^2/2m_{ox}=rE_t$. What remains for motion along $x$ must not be negative:

$$E_x+E_t+h\nu-(E_F+\Phi)-rE_t\ge 0 .$$

Let $s=E_F-E_x$ be the depth of the normal energy below $E_F$. The two conditions become

$$s\ge E_t,\qquad s+(r-1)E_t\le\delta .$$

Since $s\ge E_t$, the left side of the second condition is at least $rE_t\ge0$. No electron qualifies when $\delta<0$, so the threshold is $h\nu=\Phi$ for any mass ratio.

## (b) How many are there when the masses are equal?

**For $r=1$, find the fraction $f$ of all conduction electrons that can cross, and its form near threshold.**

The condition is now $E_x\ge E_F-\delta$, or $p_x\ge p_m=\sqrt{2m(E_F-\delta)}$. The qualifying electrons fill a cap of the Fermi sphere. A slice at $p_x$ is a disc of area $\pi(p_F^2-p_x^2)$. The density of states in momentum space is uniform and cancels in the ratio. With $w=p_x/p_F$, $x=\delta/E_F$ and $u=p_m/p_F=\sqrt{1-x}$,

$$f=\frac{\int_{p_m}^{p_F}\pi(p_F^2-p_x^2)\,dp_x}{4\pi p_F^3/3}
=\frac34\int_u^1(1-w^2)\,dw=\frac{2-3u+u^3}{4}.$$

The numerator factorizes, since $(1-2u+u^2)(2+u)=2-3u+u^3$:

$$f=\frac{(1-u)^2(2+u)}{4}.$$

For small $x$, $u=1-x/2-x^2/8-\dots$. Therefore

$$(1-u)^2=\frac{x^2}{4}\left(1+\frac x2+\dots\right),\qquad 2+u=3\left(1-\frac x6+\dots\right),$$

$$f=\frac{3}{16}\left(\frac{\delta}{E_F}\right)^2\left[1+\frac{\delta}{3E_F}+\dots\right].$$

One power of $\delta$ comes from the thickness of the cap. The other comes from the disc area, which vanishes at the pole of the sphere: electrons whose energy is almost all normal have few transverse states to occupy.

**Does it matter if one counts arrivals at the surface instead of electrons present?**

The number striking unit area per unit time carries an extra factor $p_x/m$. With the density of states $2/h^3$, and $p_x\,dp_x/m=dE_x$,

$$N=\frac{2}{h^3}\int\pi(p_F^2-p_x^2)\frac{p_x}{m}dp_x
=\frac{4\pi m}{h^3}\int_{E_F-\delta}^{E_F}(E_F-E_x)\,dE_x=\frac{2\pi m}{h^3}\delta^2 .$$

This count is quadratic for all $0<\delta<E_F$. The two counts differ in their corrections, not in their threshold law.

## (c) What does the oxide mass change?

**Repeat the count for $r\ne1$, to leading order and with the first correction.**

A ring in momentum space has volume $\pi\,d(p_t^2)\,dp_x$. Here $d(p_t^2)=2m\,dE_t$ and $dp_x=m\,dE_x/p_x$. Near threshold $p_x\approx p_F$, so the volume is $2\pi m^2/p_F$ times the allowed area $S$ in the $(s,E_t)$ plane. Using $p_F^4=4m^2E_F^2$,

$$f\approx\frac{2\pi m^2S/p_F}{4\pi p_F^3/3}=\frac{3m^2S}{2p_F^4}=\frac{3S}{8E_F^2}.$$

From part (a), $s$ runs from $E_t$ to $\delta-(r-1)E_t$, an interval of length $\delta-rE_t$, which closes at $E_t=\delta/r$. Hence

$$S=\int_0^{\delta/r}(\delta-rE_t)\,dE_t=\frac{\delta^2}{2r},
\qquad
f\approx\frac{3}{16}\,\frac{m_{ox}}{m}\left(\frac{\delta}{E_F}\right)^2 .$$

A light oxide mass makes transverse motion costly and reduces the yield, but leaves the power and the threshold alone.

For the correction, $1/p_x=(1/p_F)(1-s/E_F)^{-1/2}\approx(1/p_F)(1+s/2E_F)$. The allowed region is a triangle whose corners have $s=0$, $\delta$ and $\delta/r$, so the mean of $s$ is $(1+1/r)\delta/3$. The bracket becomes $1+(1+1/r)\delta/(6E_F)$, which agrees with part (b) at $r=1$.

## (d) How does a plot give the barrier?

**Write $Y=Bf$ with $B$ constant, and find $\Phi$ without knowing $B$, $E_F$ or $m_{ox}$.**

Taking the positive square root above threshold,

$$\sqrt Y=C(h\nu-\Phi),\qquad C=\frac{1}{E_F}\sqrt{\frac{3B}{16r}} .$$

If the line fitted to $\sqrt Y$ is $a\,h\nu+b$, then $a=C$ and $b=-C\Phi$, so

$$\Phi=-\frac ba .$$

The unknown factors sit in the slope and cancel in the intercept.

**What if a factor $G(h\nu)$ varies slowly across the data?**

Then $\sqrt Y=C\delta\sqrt G$. A tangent drawn at excess $\delta_0$ meets zero at

$$\delta_0-\frac{\sqrt Y}{d\sqrt Y/d(h\nu)}
=\delta_0-\frac{1}{1/\delta_0+G'/2G}\approx\delta_0^2\,\frac{G'}{2G},$$

measured from the true $\Phi$, for $\delta_0|G'/2G|\ll1$. A factor that rises with photon energy makes the apparent barrier too high; a falling one makes it too low. This error shrinks as the data approach threshold, but the errors from heat and tunnelling, treated below, grow there.

## (e) Which assumptions does the square law need?

**Let the excited electron move in a random direction instead of keeping its transverse momentum.**

An electron of initial energy $E$ now has $E'=E+h\nu$ and moves at angle $\theta$ to the normal. Its transverse energy is $E'\sin^2\theta$, so it escapes if $rE'\sin^2\theta\le E'-E_B$, with $E_B=E_F+\Phi$. For a narrow cone the fraction of directions is

$$\frac{1-\cos\theta_c}{2}\approx\frac{\sin^2\theta_c}{4}=\frac{E'-E_B}{4rE'} .$$

Electrons with $E'-E_B$ between $0$ and $\delta$ contribute. Take every occupied state within $h\nu$ of the Fermi level as equally likely to be excited, and their density as constant, so that the sources are spread over an energy range $h\nu$. Then

$$Y\approx\frac{1}{h\nu}\int_0^\delta\frac{\epsilon\,d\epsilon}{4rE_B}=\frac{\delta^2}{8rE_Bh\nu}.$$

The square survives: one power is the opening of the cone, the other the range of initial energies. The factor $1/h\nu$ is an example of $G$.

**Now return to Fowler's excitation, but let the barrier be an abrupt step with no field.**

Let $v_1$ and $v_2$ be the normal velocities in metal and oxide. Continuity of the wave and of its derivative divided by mass gives $1+R=t$ and $v_1(1-R)=v_2t$ for the reflected and transmitted amplitudes. Thus $t=2v_1/(v_1+v_2)$, and the transmission probability is

$$T=\frac{v_2}{v_1}t^2=\frac{4v_1v_2}{(v_1+v_2)^2}.$$

Near threshold $v_2\ll v_1$, so $T$ grows as the square root of the energy left over. That energy is $\delta-\eta$, where $\eta=s+(r-1)E_t$. At fixed $\eta$, the condition $s\ge E_t$ lets $E_t$ run from $0$ to $\eta/r$, so the density of states in $\eta$ is proportional to $\eta$. With $\eta=\delta(1-y)$,

$$Y\propto\int_0^\delta\eta\sqrt{\delta-\eta}\,d\eta
=\delta^{5/2}\int_0^1(1-y)\sqrt y\,dy=\frac{4}{15}\delta^{5/2}.$$

This power holds only very near threshold: with the values of part (g) and the leading supply of part (c), the local exponent is 2.46 at $\delta=0.01$ eV, 2.33 at 0.3 eV and 2.25 at 0.8 eV. The square law therefore rests on a crossing probability that is nearly constant above the top, not on energy conservation alone.

## (f) Which barrier is measured in a field, and at finite temperature?

**A uniform field of magnitude $F$ pulls electrons away from the metal. Find the barrier top.**

An electron at distance $x$ is attracted by its image with force $q^2/(16\pi\varepsilon x^2)$, where $q>0$ is the elementary charge. Integrating from infinity gives a potential energy $-q^2/(16\pi\varepsilon x)$. Because the passage is fast, $\varepsilon$ is the optical permittivity. Relative to the metal's Fermi level, with zero-field barrier $\Phi_0$,

$$V(x)=\Phi_0-qFx-\frac{q^2}{16\pi\varepsilon x}.$$

Setting $V'=-qF+q^2/(16\pi\varepsilon x^2)=0$ gives

$$x_m=\sqrt{\frac{q}{16\pi\varepsilon F}},\qquad
\Phi=V(x_m)=\Phi_0-2qFx_m=\Phi_0-\sqrt{\frac{q^3F}{4\pi\varepsilon}},$$

because the two lowering terms are equal at the top. The root plot gives this lowered $\Phi$. In the ideal model, intercepts plotted against $\sqrt F$ lie on a line that leads back to $\Phi_0$.

**Let the metal have temperature $\mathcal T$.**

At fixed $\eta$ the initial energy relative to the Fermi level is $E_t-s=rE_t-\eta$. Summing the Fermi function over $E_t$ gives

$$\int_0^\infty\frac{dE_t}{1+e^{(rE_t-\eta)/k\mathcal T}}=\frac{k\mathcal T}{r}\ln\!\left(1+e^{\eta/k\mathcal T}\right).$$

This is integrated over $\eta$ from $-\infty$ to $\delta$. For $\eta>0$ the logarithm is $\eta/k\mathcal T+\ln(1+e^{-\eta/k\mathcal T})$. The first term gives $\delta^2/2r$. The remaining pieces on the two sides of zero each give $(k\mathcal T)^2\pi^2/12r$, since $\int_0^\infty\ln(1+e^{-y})dy=\pi^2/12$. For $\delta\gg k\mathcal T$,

$$\frac{\delta^2}{2r}\;\longrightarrow\;\frac1r\left[\frac{\delta^2}{2}+\frac{\pi^2(k\mathcal T)^2}{6}\right],$$

up to terms of order $e^{-\delta/k\mathcal T}$. Heat lifts the foot of the root plot, so points within a few $k\mathcal T$ of threshold should be left out of the fit. That does not remove the bias, because $\sqrt{\delta^2+\pi^2(k\mathcal T)^2/3}\approx\delta+\pi^2(k\mathcal T)^2/(6\delta)$ approaches $\delta$ only slowly: at 300 K a fit over $\delta$ from 0.08 to 0.58 eV, starting near $3k\mathcal T$, is still 11 meV low.

## (g) Read the barrier of an HfO₂ capacitor

**Use $E_F=10$ eV, $\Phi_0=2.5$ eV, $m_{ox}=0.2m$, relative optical permittivity 4, thickness 10 nm and $F=1$ MV/cm $=0.1$ V/nm. Six photon energies run from 2.6 to 3.1 eV.**

Here $q/(16\pi\varepsilon)=0.090$ V nm, so $x_m=\sqrt{0.090/0.1}=0.949$ nm. The lowering is $2\times0.1\times0.949=0.190$ eV and the true top lies at $\Phi=2.310$ eV.

The fractions below come from the momentum-space volume of part (a), integrated numerically without the threshold expansion.

| $h\nu$ (eV) | $\delta$ (eV) | $10^5f$ | $10^3\sqrt f$ |
|---|---|---|---|
| 2.6 | 0.290 | 3.17 | 5.627 |
| 2.7 | 0.390 | 5.74 | 7.577 |
| 2.8 | 0.490 | 9.08 | 9.531 |
| 2.9 | 0.590 | 13.20 | 11.489 |
| 3.0 | 0.690 | 18.09 | 13.451 |
| 3.1 | 0.790 | 23.77 | 15.417 |

At 2.6 eV the leading law gives $(3/16)(0.2)(0.0290)^2=3.15\times10^{-5}$, 0.6% below the table; at 3.1 eV it is 1.6% below. These are fractions of the Fermi sea, not quantum yields, but the constant $B$ does not affect the intercept.

The end points give a slope $(15.417-5.627)\times10^{-3}/0.5=1.958\times10^{-2}$ per eV and a zero at $2.6-5.627/19.58=2.313$ eV. A least-squares line through all six points also gives **2.313 eV**, about 3 meV above the true top. Part (d) accounts for this: with $r=5$, $G'/2G\approx(1+1/r)/(12E_F)=0.01$ per eV, and at the middle of the data $\delta_0=0.54$ eV, so the shift is $0.01\times0.54^2\approx0.003$ eV.

## (h) How far do the neglected effects move the answer?

**Repeat the fit with each effect in turn, keeping the photon energies and the 1 MV/cm field fixed.**

For the wave effects, the Schrödinger equation was solved numerically through $V(x)$, cut off at the metal's band bottom, with the wave and its derivative divided by mass continuous. The transmission is computed for zero transverse momentum and applied to every electron with the same energy left for normal motion in the oxide; using the true transverse momentum changes the combined fit at 1 MV/cm by less than 1 meV. The oxide is treated as semi-infinite. Reflection at the second electrode of a 10 nm film lowers the wave shifts at 1 MV/cm by between about 0.3 and 3 meV, the larger values when the image well at that electrode is included. Cutting off the image well higher, at the Fermi level or at 0.1 nm from the metal, lowers them by 4 to 5 meV at 1 MV/cm and moves the extrapolated barrier found below by 0.01 to 0.02 eV. The 300 K and wave results, here and in the combined model below, use the leading supply of part (c), so they leave out the shift found in part (g), which is worth about 2 meV in the combined fit at 1 MV/cm.

| Effect included | Fitted minus true top |
|---|---|
| 300 K | −5 meV |
| Random directions, yield per absorbing electron | −56 meV |
| Reflection above the top | +69 meV |
| Reflection and tunnelling | +42 meV |

The random-direction shift follows mainly from $G\propto1/h\nu$, for which part (d) gives $-\delta_0^2/(2h\nu)=-0.54^2/5.7\approx-0.05$ eV. That factor comes from dividing by the number of electrons able to absorb, not from the directions: with a constant divisor the random-direction shift is only −9 meV, and dividing the count of part (g) by the same number turns its +3 meV into −42 meV. Reflection acts the other way because the transmission rises with energy: it is 0.23 at the top, 0.65 at 0.2 eV above it and 0.89 at 0.8 eV. The image-rounded barrier is thus far from a perfect classical gate. Tunnelling adds current below the top and takes back part of the shift.

**Combine 300 K with the full transmission, fit at three fields, and extrapolate to zero field.**

| Field (MV/cm) | True top (eV) | Fitted (eV) |
|---|---|---|
| 1.0 | 2.310 | 2.347 |
| 1.5 | 2.268 | 2.293 |
| 2.0 | 2.232 | 2.243 |

The error falls from 36 to 11 meV as the field rises. With the photon energies fixed, the field changes both the barrier shape and the range of $\delta$; holding the range of $\delta$ fixed instead makes the fall steeper, from 36 to −4 meV, so the change of barrier shape drives it. The fitted barriers fall by 0.251 eV per $(\mathrm{MV/cm})^{1/2}$ instead of the image-force value 0.190, and extrapolate to **2.60 eV**, 0.10 eV above the 2.50 eV put in. Read as a permittivity, this slope would give $4(0.190/0.251)^2\approx2.3$ instead of 4.

For these parameters, adding the known lowering to one fitted barrier does better: at 1 MV/cm, $2.347+0.190\approx2.54$ eV. That requires the field and the optical permittivity to be known. The errors depend on the oxide mass: for $m_{ox}=0.1m$ the error at 1 MV/cm is −7 meV and the extrapolation gives 2.65 eV, while for $m_{ox}=0.4m$ both routes give about 2.55 eV. They also depend on the photon window, even in sign: at 1 MV/cm the error is −46 meV for $\delta$ from 0.08 to 0.20 eV, −9 meV for 0.08 to 0.58 eV and +63 meV for 0.5 to 1.0 eV. The combined model keeps $B$ constant; dividing instead by the number of electrons able to absorb turns the three errors into −3, −24 and −49 meV and the extrapolation into 2.61 eV. A straight plot is no guarantee either: at 1 MV/cm the computed points depart from their line by at most 0.7% of the largest $\sqrt Y$, while the intercept is 36 meV off.

**How does this compare with a real capacitor?** The parameters are round values in the rough range for a metal gate on a thin HfO₂ film. The gap, roughly 5.7 eV, exceeds the photon energies, so light does not excite electrons across it. The largest field is half a rough breakdown field of 4 MV/cm. For identical electrodes, emission from the far electrode must also climb the 1.0 eV drop across the film at 1 MV/cm, and starts near 3.31 eV, above the data. Real gates such as metal nitrides are not free-electron metals; a factor as mild as $1/h\nu$ in the yield moves the intercept by about 0.05 eV, and the energy dependence of $B$ for such gates is not modelled here. In a ferroelectric film, incompletely screened polarization and trapped charge can also make the field near the metal differ from voltage over thickness. If that field were 2 instead of 1 MV/cm, the top would move down by 0.08 eV. For these parameters, a barrier read from the root plot deserves an uncertainty of several hundredths of an eV, and one extrapolated to zero field about 0.1 eV.
